\section*{Superlattice-peak broadening by random antiphase boundaries}

In GaInAs with CuPt-type order, Ga-rich and In-rich cation planes alternate along one $\langle 111\rangle$ direction. The alternation doubles the repeat distance and produces x-ray peaks at half-order positions. An antiphase boundary interchanges the two kinds of plane from that point onwards. This tutorial derives how randomly placed boundaries broaden the half-order peak, and how their density follows from the peak width.

\subsection*{Premises and conventions}

\begin{enumerate}
\item Cation planes $n=0,1,\dots,N-1$ have the constant spacing $d$. Atoms stay on the ideal lattice sites, also at a boundary.
\item Each plane is laterally uniform in its mean composition, and the plane-averaged scattering amplitude is used. The Ga fraction of plane $n$ is
\begin{equation}
x_n=x+\frac{\eta}{2}(-1)^n\sigma_n,\qquad \sigma_n=\pm1,
\label{eq:comp}
\end{equation}
where $x$ is the mean fraction, $\eta$ is the composition difference between the two kinds of plane, and $\sigma_n$ is the phase of the order.
\item From one plane to the next, $\sigma_n$ changes sign with probability $p$, where $0<p<1/2$. The steps are independent of each other and of $\sigma_0$, which takes the values $+1$ and $-1$ with equal probability.
\item Scattering is kinematic, with the scattering vector of magnitude $q=4\pi\sin\theta/\lambda$ along the stacking direction. Here $\theta$ is half the scattering angle and $\lambda$ the wavelength. Phase disorder is the sole source of broadening.
\end{enumerate}

\subsection*{Step 1: isolate the order scattering}

Let $f_{\mathrm{Ga}}$ and $f_{\mathrm{In}}$ be the atomic scattering factors. By \eqref{eq:comp}, the mean scattering factor of a cation site in plane $n$ is a constant plus $\Delta(-1)^n\sigma_n$, with $\Delta=\frac{\eta}{2}(f_{\mathrm{Ga}}-f_{\mathrm{In}})$. The constant part and the As plane that accompanies each cation plane combine into an amplitude $F_0$, the same for every $n$. Hence
\begin{equation}
A=F_0\sum_{n=0}^{N-1}e^{iqnd}+\Delta\sum_{n=0}^{N-1}(-1)^n\sigma_n e^{iqnd}.
\end{equation}
Define the phase offset per step from the half-order position by
\begin{equation}
\varphi=qd-\pi .
\label{eq:phi}
\end{equation}
Since $(-1)^n=e^{-i\pi n}$, the second sum becomes $\sum_n\sigma_n e^{in\varphi}$. The half-order peak is therefore centred at $\varphi=0$, or $q=\pi/d$.

Now average $|A|^2$ over the random phases. Both values of $\sigma_0$ are equally likely, and reversing $\sigma_0$ reverses every $\sigma_n$, so $\langle\sigma_n\rangle=0$ and the cross terms between the two sums vanish. The first sum contributes
\begin{equation}
|F_0|^2\,\frac{\sin^2(Nqd/2)}{\sin^2(qd/2)}\le\frac{|F_0|^2}{\cos^2(\varphi/2)} .
\end{equation}
Divided by $N$, this tends to zero for fixed $|\varphi|<\pi$ as $N\to\infty$. What remains is $|\Delta|^2$ times the order intensity
\begin{equation}
I_N(\varphi)=\left\langle\left|\sum_{n=0}^{N-1}\sigma_n e^{in\varphi}\right|^2\right\rangle .
\label{eq:IN}
\end{equation}
From here on, intensity means this order part with $|\Delta|^2$ divided out.

\subsection*{Step 2: correlation of the phases}

Introduce the step variable $t_k=\sigma_k\sigma_{k-1}$. It equals $+1$ with probability $1-p$ and $-1$ with probability $p$, so its mean is
\begin{equation}
\langle t_k\rangle=(1-p)-p=1-2p\equiv r,\qquad 0<r<1 .
\end{equation}
For $m>0$, the product $t_{n+1}t_{n+2}\cdots t_{n+m}$ contains each intermediate phase twice. Because $\sigma_k^2=1$, it reduces to $\sigma_n\sigma_{n+m}$. Independence turns the mean of the product into the product of the means:
\begin{equation}
\langle\sigma_n\sigma_{n+m}\rangle=r^{|m|}.
\label{eq:corr}
\end{equation}
The absolute value covers negative $m$ by symmetry, and $m=0$ gives 1.

\subsection*{Step 3: sum the line shape}

Expand the square in \eqref{eq:IN}. A separation $m$ occurs for $N-|m|$ pairs of planes, so
\begin{equation}
\frac{I_N(\varphi)}{N}=\sum_{|m|<N}\left(1-\frac{|m|}{N}\right)r^{|m|}e^{im\varphi}.
\label{eq:finite}
\end{equation}
As $N\to\infty$ this tends to
\begin{equation}
S(\varphi)=\sum_{m=-\infty}^{\infty}r^{|m|}e^{im\varphi}.
\label{eq:series}
\end{equation}
To prove it, note that each term of \eqref{eq:series} differs from its counterpart in \eqref{eq:finite} by at most $|m|r^{|m|}/N$; for $|m|\ge N$ the counterpart is zero and the bound still holds. Therefore
\begin{equation}
\left|\frac{I_N}{N}-S\right|\le\frac{2}{N}\sum_{m=1}^{\infty}m r^m=\frac{2r}{N(1-r)^2}.
\label{eq:bound}
\end{equation}

The series \eqref{eq:series} consists of two geometric series that share the term $m=0$:
\begin{equation}
S=\frac{1}{1-re^{i\varphi}}+\frac{1}{1-re^{-i\varphi}}-1 .
\end{equation}
Over the common denominator $(1-re^{i\varphi})(1-re^{-i\varphi})=1-2r\cos\varphi+r^2$, the numerator is $2-2r\cos\varphi-(1-2r\cos\varphi+r^2)=1-r^2$. The line shape is
\begin{equation}
\boxed{S(\varphi)=\frac{1-r^2}{1-2r\cos\varphi+r^2},\qquad r=1-2p.}
\label{eq:shape}
\end{equation}

For the width, a form in $p$ is convenient. Use $\cos\varphi=1-2\sin^2(\varphi/2)$, $1-r=2p$ and $1-r^2=4p(1-p)$:
\begin{equation}
S(\varphi)=\frac{p(1-p)}{p^2+(1-2p)\sin^2(\varphi/2)} .
\label{eq:shapep}
\end{equation}
The maximum is at $\varphi=0$, with height $S(0)=(1-p)/p$.

\subsection*{Step 4: integrated intensity}

Integrate $\left|\sum_n\sigma_n e^{in\varphi}\right|^2$ over one period of $\varphi$. Terms with different plane indices integrate to zero, and each of the $N$ diagonal terms gives $2\pi\sigma_n^2=2\pi$. Thus
\begin{equation}
\frac{1}{2\pi}\int_{-\pi}^{\pi}\frac{I_N(\varphi)}{N}\,d\varphi=1 .
\end{equation}
The bound \eqref{eq:bound} does not depend on $\varphi$, so the limit may be taken under the integral:
\begin{equation}
\frac{1}{2\pi}\int_{-\pi}^{\pi}S(\varphi)\,d\varphi=1 .
\label{eq:area}
\end{equation}
The result does not contain $p$. At fixed $|\Delta|^2$, boundaries redistribute the order intensity over the period and leave its integral unchanged. A lower peak height is thus no proof of a smaller $\eta$.

\subsection*{Step 5: full width at half maximum}

By \eqref{eq:shapep}, $S$ falls to half its maximum when the denominator has doubled from $p^2$ to $2p^2$:
\begin{equation}
(1-2p)\sin^2(\varphi/2)=p^2 .
\label{eq:half}
\end{equation}
The solutions are symmetric about zero, so the full width in $\varphi$ is
\begin{equation}
\boxed{W=4\arcsin\frac{p}{\sqrt{1-2p}} .}
\label{eq:W}
\end{equation}
A solution requires $p^2\le1-2p$, that is $p\le\sqrt2-1$. For larger $p$ the intensity stays above half its maximum throughout the period, and no half-maximum width exists.

For small $p$, $p/\sqrt{1-2p}=p+p^2+O(p^3)$ and $\arcsin y=y+O(y^3)$. Hence
\begin{equation}
W=4p+4p^2+O(p^3),
\end{equation}
and the leading term is $W\approx4p$.

\subsection*{Step 6: from a width to a boundary density}

Since $d$ is constant, \eqref{eq:phi} gives the width in the scattering vector as $\Delta q=W/d$. To solve for $p$, set $u=\sin(W/4)$. Equation \eqref{eq:half} becomes $p^2+2u^2p-u^2=0$, whose positive root is
\begin{equation}
p=u\left(\sqrt{1+u^2}-u\right),\qquad u=\sin\frac{d\,\Delta q}{4}.
\label{eq:inverse}
\end{equation}

A domain contains $k$ planes with probability $p(1-p)^{k-1}$: $k-1$ steps without a change, then one with a change. The mean of $k$ is $1/p$, so the mean domain length along the stacking direction is
\begin{equation}
L=\frac{d}{p}.
\end{equation}
To leading order in $p$, $\Delta q\approx4p/d=4/L$.

\subsection*{Numerical illustration: a half-order peak of ordered GaInAs}

Consider a model stack of CuPt-ordered GaInAs with an assumed cation-plane spacing $d=$ 0.34 nm and $N=$ 3000 planes. Let its half-order peak have a full width at half maximum $\Delta q=$ 0.2 nm$^{-1}$.

\begin{itemize}
\item The width in phase offset is $W=d\,\Delta q=$ 0.0680 rad.
\item Equation \eqref{eq:inverse} gives $p=$ 0.0167. The leading-order estimate $W/4$ gives 0.0170.
\item The mean domain length is $L=d/p=$ 20.3 nm, or 59.8 planes. The leading-order estimate $4/\Delta q$ gives 20 nm.
\item The peak height per plane is $S(0)=(1-p)/p=$ 58.8.
\end{itemize}

The finite stack can be checked with \eqref{eq:bound}. Divided by $S(0)$, the bound is $(1-2p)/[2Np(1-p)]=$ 0.0098. The order intensity per plane of this stack therefore departs from \eqref{eq:shape} by at most this fraction of the peak height, at every $\varphi$.